# The Hertz-Knudsen evaporation flux from Maxwell velocities and detailed balance: verification in Python

```python
"""
Result under test: the Hertz-Knudsen net evaporation flux
    J = alpha * (p_sat - p) / sqrt(2 pi m k T)
m: molecular mass, T: surface temperature, p_sat: equilibrium vapour pressure,
p: pressure of the Maxwellian reservoir, also at T, supplying the incident molecules,
alpha: flux-averaged capture probability (equal to the evaporation coefficient).

Independent road: molecules in a well of depth D behind a barrier B (measured
from the vacuum level) are counted inside the well as they leave it.
"""
import numpy as np
from scipy.constants import k, N_A, R
from scipy.integrate import quad

# Round model parameters
molar_mass = 0.300          # kg/mol
T = 400.0                   # K
T_gas_cold = 300.0          # K
p_sat = 0.010               # Pa
p_reservoir = 0.004         # Pa
alpha = 0.5
well_depth = 8.0 * k * T    # J, depth D of the model well
sample_mass = 1.0e-6        # kg
sample_area = 1.0e-4        # m^2

m = molar_mass / N_A
barrier = -k * T * np.log(alpha)   # J, barrier B that gives this alpha at T
n_sat = p_sat / (k * T)


def maxwell_component(v, temp):
    """Probability density of one velocity component."""
    return np.sqrt(m / (2*np.pi*k*temp)) * np.exp(-m*v*v / (2*k*temp))


def integrate(func, low, high):
    return quad(func, low, high, epsabs=0.0, epsrel=1e-10, limit=200)[0]


def one_way_flux(density, temp, v_low=0.0, v_high=None):
    """Direct integral of density * v * f(v) over a range of normal speed."""
    if v_high is None:
        v_high = v_low + 12*np.sqrt(k*temp/m)
    return density * integrate(
        lambda v: v * maxwell_component(v, temp), v_low, v_high)


def collision_flux(pressure, temp):
    """Derived closed formula for the wall-collision flux."""
    return pressure / np.sqrt(2*np.pi*m*k*temp)


def close(a, b, rel=1e-7):
    return abs(a - b) <= rel * abs(b)


# Wall-collision flux: integral against closed formula
J_max = collision_flux(p_sat, T)
assert close(one_way_flux(n_sat, T), J_max)

# Mean speed from the three-dimensional speed distribution, and n*vbar/4
sigma = np.sqrt(k*T/m)
mean_speed_numeric = integrate(
    lambda v: 4*np.pi*v**3 * (m/(2*np.pi*k*T))**1.5
    * np.exp(-m*v*v/(2*k*T)), 0.0, 12*sigma)
mean_speed = np.sqrt(8*k*T/(np.pi*m))
assert close(mean_speed_numeric, mean_speed)
assert close(n_sat*mean_speed_numeric/4, J_max)

# Wall hits counted for random particles in a box of length 1 m
rng = np.random.default_rng(12)
count = 2_000_000
box_length = 1.0
time_step = 0.1 * box_length / sigma
positions = rng.random(count) * box_length
velocities = rng.normal(0.0, sigma, count)
hits = np.count_nonzero(positions + velocities*time_step < 0.0)
J_particles = n_sat * box_length * hits / (count * time_step)
# Counting noise is about 0.35 percent; the tolerance is over four times that
assert close(J_particles, J_max, rel=0.015)

# Emission counted inside the model well. For D = 8kT the density there is that
# of a dilute gas, far below a real condensed phase; D cancels in the flux.
n_condensed = n_sat * np.exp(well_depth/(k*T))
u_escape = np.sqrt(2*(well_depth + barrier)/m)
J_emitted_count = one_way_flux(n_condensed, T, u_escape)
J_vacuum = alpha * J_max
assert close(J_emitted_count, J_vacuum)

# Capture probability found from the vapour side: only v > v_barrier enters
v_barrier = np.sqrt(2*barrier/m)
alpha_capture = one_way_flux(n_sat, T, v_barrier) / one_way_flux(n_sat, T)
assert close(alpha_capture, J_emitted_count/J_max)

# Detailed balance in separate windows of the outside normal speed
for factor_low, factor_high in ((1.0, 1.3), (1.3, 2.0), (2.0, 3.0)):
    v1, v2 = factor_low*v_barrier, factor_high*v_barrier
    u1 = np.sqrt(v1*v1 + 2*well_depth/m)
    u2 = np.sqrt(v2*v2 + 2*well_depth/m)
    assert close(one_way_flux(n_condensed, T, u1, u2),
                 one_way_flux(n_sat, T, v1, v2))

# Net flux out of equilibrium: emission count minus capture count
n_reservoir = p_reservoir/(k*T)
J_net_count = J_emitted_count - one_way_flux(n_reservoir, T, v_barrier)
J_net = alpha*(p_sat - p_reservoir)/np.sqrt(2*np.pi*m*k*T)
assert close(J_net_count, J_net)

# Incident vapour colder than the surface
n_cold = p_reservoir/(k*T_gas_cold)
alpha_cold = np.exp(-barrier/(k*T_gas_cold))
J_capture_cold = one_way_flux(n_cold, T_gas_cold, v_barrier)
J_net_cold = J_vacuum - alpha_cold*collision_flux(p_reservoir, T_gas_cold)
assert close(J_capture_cold/one_way_flux(n_cold, T_gas_cold), alpha_cold)
assert close(J_emitted_count - J_capture_cold, J_net_cold)

# Outgoing half of a Maxwellian carries half of the pressure
half_stress = n_sat*m*integrate(
    lambda v: v*v*maxwell_component(v, T), 0.0, 12*sigma)
assert close(half_stress, p_sat/2)

# Mass-loss quantities; molar formula checked against the molecular count
to_ug_cm2_s = 1.0e5   # kg/(m^2 s) to microgram/(cm^2 s)
G_max = p_sat*np.sqrt(molar_mass/(2*np.pi*R*T))
G_vacuum = alpha*G_max
G_net = alpha*(p_sat - p_reservoir)*np.sqrt(molar_mass/(2*np.pi*R*T))
assert close(G_vacuum, m*J_emitted_count)
assert close(G_net, m*J_net_count)
loss_time = sample_mass/(G_vacuum*sample_area)
p_apparent = m*J_emitted_count*np.sqrt(2*np.pi*R*T/molar_mass)
assert close(p_apparent, alpha*p_sat)

print(f"Molar mass: {molar_mass*1e3:.0f} g/mol")
print(f"Molecular mass: {m:.4e} kg")
print(f"Surface temperature: {T:.0f} K")
print(f"Equilibrium vapour pressure: {p_sat:.3f} Pa")
print(f"Reservoir pressure: {p_reservoir:.3f} Pa")
print(f"Evaporation coefficient: {alpha:.2f} (no unit)")
print(f"Equilibrium number density: {n_sat:.4e} m^-3")
print(f"Mean speed: {mean_speed:.2f} m/s")
print(f"Denominator sqrt(2 pi m k T): {J_max**-1*p_sat:.4e} kg m/s")
print(f"Maximum flux, alpha = 1, vacuum: {J_max:.4e} m^-2 s^-1")
print(f"Flux from random particles: {J_particles:.3e} m^-2 s^-1")
print(f"Vacuum flux with alpha: {J_vacuum:.4e} m^-2 s^-1")
print(f"Emission counted inside well: {J_emitted_count:.4e} m^-2 s^-1")
print(f"Captured flux at reservoir p: {J_vacuum-J_net:.4e} m^-2 s^-1")
print(f"Net flux at reservoir p: {J_net:.4e} m^-2 s^-1")
print(f"Maximum mass flux: {G_max*to_ug_cm2_s:.3f} ug cm^-2 s^-1")
print(f"Vacuum mass flux: {G_vacuum*to_ug_cm2_s:.3f} ug cm^-2 s^-1")
print(f"Net mass flux: {G_net*to_ug_cm2_s:.3f} ug cm^-2 s^-1")
print(f"Sample mass: {sample_mass*1e6:.1f} mg")
print(f"Sample area: {sample_area*1e4:.1f} cm^2")
print(f"Time to lose the sample in vacuum: {loss_time:.0f} s")
print(f"Apparent vapour pressure if alpha set to 1: {p_apparent:.4f} Pa")
print(f"Model well depth D: {well_depth*N_A/1e3:.2f} kJ/mol")
print(f"Model well depth D/(kT): {well_depth/(k*T):.1f} (no unit)")
print(f"Model barrier B: {barrier*N_A/1e3:.3f} kJ/mol")
print(f"Normal speed needed to enter: {v_barrier:.2f} m/s")
print(f"Cold vapour temperature: {T_gas_cold:.0f} K")
print(f"Capture coefficient, cold vapour: {alpha_cold:.4f} (no unit)")
print(f"Captured flux, cold vapour: {J_capture_cold:.4e} m^-2 s^-1")
print(f"Net flux, cold vapour: {J_net_cold:.4e} m^-2 s^-1")
print(f"Outgoing normal stress, alpha = 1: {half_stress:.4f} Pa")
print("checks complete")
```

Output:

```
Molar mass: 300 g/mol
Molecular mass: 4.9816e-25 kg
Surface temperature: 400 K
Equilibrium vapour pressure: 0.010 Pa
Reservoir pressure: 0.004 Pa
Evaporation coefficient: 0.50 (no unit)
Equilibrium number density: 1.8107e+18 m^-3
Mean speed: 168.02 m/s
Denominator sqrt(2 pi m k T): 1.3148e-22 kg m/s
Maximum flux, alpha = 1, vacuum: 7.6059e+19 m^-2 s^-1
Flux from random particles: 7.586e+19 m^-2 s^-1
Vacuum flux with alpha: 3.8030e+19 m^-2 s^-1
Emission counted inside well: 3.8030e+19 m^-2 s^-1
Captured flux at reservoir p: 1.5212e+19 m^-2 s^-1
Net flux at reservoir p: 2.2818e+19 m^-2 s^-1
Maximum mass flux: 3.789 ug cm^-2 s^-1
Vacuum mass flux: 1.894 ug cm^-2 s^-1
Net mass flux: 1.137 ug cm^-2 s^-1
Sample mass: 1.0 mg
Sample area: 1.0 cm^2
Time to lose the sample in vacuum: 528 s
Apparent vapour pressure if alpha set to 1: 0.0050 Pa
Model well depth D: 26.61 kJ/mol
Model well depth D/(kT): 8.0 (no unit)
Model barrier B: 2.305 kJ/mol
Normal speed needed to enter: 123.97 m/s
Cold vapour temperature: 300 K
Capture coefficient, cold vapour: 0.3969 (no unit)
Captured flux, cold vapour: 1.3941e+19 m^-2 s^-1
Net flux, cold vapour: 2.4088e+19 m^-2 s^-1
Outgoing normal stress, alpha = 1: 0.0050 Pa
checks complete
```
